# The addition-removal gap of an isolated half-filled Hubbard dimer

**Question.** I am trying to understand the insulating state of correlated oxides used in switching devices, starting from the smallest model I could find: two sites, one orbital on each, hopping $t=0.5$ eV, repulsion $U=4$ eV for two electrons on the same site, and two electrons in total. The exercise asks me to diagonalize all charge sectors and find the addition-removal gap.

I diagonalized the two-electron problem and found levels at $-0.24$, $0$ (three times), $4$ and $4.24$ eV. Now I have too many candidates. The first excited level is 0.24 eV up. The next is 4.24 eV up. A band argument, in which an extra electron and an extra hole each gain $t$ by hopping, gives $U-2t=3$ eV. Which of these is the gap, and why do I need the other charge sectors at all?

**Answer.** None of the three. The levels you found all have two electrons, so their differences are energies of rearrangement at fixed charge. The addition-removal gap compares different charges. Let $E_N$ be the lowest energy with $N$ electrons. Removing an electron from the neutral dimer costs $I=E_1-E_2$, and adding one releases $A=E_2-E_3$. The gap is

$$\Delta=I-A=E_1+E_3-2E_2 .$$

This is the cost of taking an electron from one neutral dimer and putting it on another, far away. Your band argument finds $E_1+E_3$ correctly but sets $E_2$ to zero, as the last step of the calculation will show.

**The Hamiltonian and its conventions**

I take

$$H=-t\sum_{\sigma}\left(c^\dagger_{1\sigma}c_{2\sigma}+c^\dagger_{2\sigma}c_{1\sigma}\right)+U\sum_{i=1,2}n_{i\uparrow}n_{i\downarrow},$$

with $t>0$ and the energy of an electron on an isolated site set to zero. A different site energy $\varepsilon$ would add $N\varepsilon$ to every level, and $\Delta$ would change by $(1+3-2\cdot2)\,\varepsilon=0$, so this choice does not matter.

Each site can be empty, hold one electron of either spin, or hold two. That makes $4\times4=16$ states. $H$ conserves $N$, so they split into sectors of 1, 4, 6, 4 and 1 states for $N=0,1,2,3,4$.

**Zero, one and four electrons**

For $N=0$ the energy is 0. For $N=4$ both sites are full, no hop is possible, and the energy is $2U=8$ eV.

For $N=1$ there is no repulsion. For each spin the matrix in the basis (site 1, site 2) is

$$\begin{pmatrix}0&-t\\-t&0\end{pmatrix},$$

with energy $-t$ for the bonding state (equal amplitudes) and $+t$ for the antibonding state (opposite amplitudes). With two spins, each level occurs twice. Hence $E_1=-t=-0.5$ eV.

**Three electrons**

One site is full and the other holds a single electron, so the repulsion is $U$ in every configuration. Let the unpaired spin be up, and define

$$|A\rangle=c^\dagger_{1\uparrow}c^\dagger_{2\uparrow}c^\dagger_{2\downarrow}|0\rangle,\qquad |B\rangle=c^\dagger_{2\uparrow}c^\dagger_{1\uparrow}c^\dagger_{1\downarrow}|0\rangle .$$

The up electrons cannot hop, because both sites already hold one. The down electron can. Moving it from site 2 to site 1 in $|A\rangle$ gives

$$c^\dagger_{1\uparrow}c^\dagger_{2\uparrow}c^\dagger_{1\downarrow}|0\rangle=-c^\dagger_{2\uparrow}c^\dagger_{1\uparrow}c^\dagger_{1\downarrow}|0\rangle=-|B\rangle ,$$

where the minus sign comes from exchanging the first two operators. With the factor $-t$ in $H$, the matrix element is $+t$:

$$\begin{pmatrix}U&t\\t&U\end{pmatrix}\quad\Rightarrow\quad E=U\mp t .$$

The sign decides which combination is lower, here $(|A\rangle-|B\rangle)/\sqrt2$, but not the two energies. The same holds for an unpaired down spin. Hence $E_3=U-t=3.5$ eV, twice, and $U+t=4.5$ eV, twice.

**Two electrons**

You already have these levels, but the factors deserve tracing. If both spins are up, or both down, the Pauli principle forbids every hop, and there is no double occupation: two states at energy 0. The other four states are

$$|{\uparrow,\downarrow}\rangle=c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}|0\rangle,\quad |{\downarrow,\uparrow}\rangle=c^\dagger_{1\downarrow}c^\dagger_{2\uparrow}|0\rangle,$$

$$|d,0\rangle=c^\dagger_{1\uparrow}c^\dagger_{1\downarrow}|0\rangle,\quad |0,d\rangle=c^\dagger_{2\uparrow}c^\dagger_{2\downarrow}|0\rangle .$$

Call the hopping part of $H$ $K$. In $|{\uparrow,\downarrow}\rangle$, moving the up electron to site 2 gives $|0,d\rangle$, and moving the down electron to site 1 gives $|d,0\rangle$. In $|{\downarrow,\uparrow}\rangle$ the same moves produce the pair operators in reversed order, which costs a minus sign. So

$$K|{\uparrow,\downarrow}\rangle=-t\left(|d,0\rangle+|0,d\rangle\right),\qquad K|{\downarrow,\uparrow}\rangle=+t\left(|d,0\rangle+|0,d\rangle\right).$$

The sum of the two spin states is annihilated by $K$. It is the third member of the triplet, again at energy 0. The difference is the covalent singlet,

$$|s\rangle=\frac{|{\uparrow,\downarrow}\rangle-|{\downarrow,\uparrow}\rangle}{\sqrt2}.$$

Combine the doubly occupied states into $|i_\pm\rangle=(|d,0\rangle\pm|0,d\rangle)/\sqrt2$. Then

$$K|s\rangle=-\frac{2t}{\sqrt2}\left(|d,0\rangle+|0,d\rangle\right)=-2t\,|i_+\rangle .$$

The state $|i_-\rangle$ is not reached, so it stays at energy $U$. The remaining two states form

$$\begin{pmatrix}0&-2t\\-2t&U\end{pmatrix},\qquad E(E-U)-4t^2=0,$$

$$E_\pm=\frac U2\pm\sqrt{\frac{U^2}{4}+4t^2}=\frac{U\pm R}{2},\qquad R=\sqrt{U^2+16t^2}.$$

With your numbers $R=\sqrt{16+4}=4.472$ eV, so $E_2=E_-=(4-4.472)/2=-0.236$ eV, and the top level is $4.236$ eV.

**The gap**

Now put the three lowest energies together:

$$\Delta=-t+(U-t)-2\cdot\frac{U-R}{2}=\sqrt{U^2+16t^2}-2t .$$

Numerically,

$$\Delta=-0.500+3.500+0.472=3.47\ \text{eV},$$

or $5.56\times10^{-19}$ J. The first two terms are your 3 eV. The missing 0.47 eV is $-2E_2$: two neutral dimers each give up the 0.236 eV they had gained by virtual hopping.

It also helps to look at the cost of each successive electron. In order, $E_N-E_{N-1}$ is $-0.50$, $0.26$, $3.74$ and $4.50$ eV. A reservoir with chemical potential $\mu$ therefore keeps two electrons on the dimer for $0.26<\mu<3.74$ eV. The width of this window is $\Delta$, and its centre is $U/2=2$ eV.

**Do these transitions really occur?**

A difference of ground-state energies appears as an edge in the removal or addition spectrum only if removing or adding one electron can reach the final state. To check this, use bonding and antibonding orbitals, $b=(c_1+c_2)/\sqrt2$ and $a=(c_1-c_2)/\sqrt2$ for each spin. Multiplying out the pairs gives

$$b^\dagger_\uparrow b^\dagger_\downarrow|0\rangle=\frac{|i_+\rangle+|s\rangle}{\sqrt2},\qquad a^\dagger_\uparrow a^\dagger_\downarrow|0\rangle=\frac{|i_+\rangle-|s\rangle}{\sqrt2}.$$

Write the ground state as $\sqrt{1-w}\,|s\rangle+\sqrt w\,|i_+\rangle$. The two amplitudes have the same sign because the off-diagonal element $-2t$ is negative. The ionic weight $w$ is the mean number of doubly occupied sites, which is the derivative of the energy with respect to $U$:

$$w=\frac{\partial E_2}{\partial U}=\frac12\left(1-\frac UR\right)=0.053 .$$

The probability of finding both electrons in the bonding orbital is then

$$Z=\frac{\left(\sqrt{1-w}+\sqrt w\right)^2}{2}=\frac12+\sqrt{w(1-w)}=\frac12\left(1+\frac{4t}{R}\right)=0.72 ,$$

where the last step uses $4w(1-w)=1-U^2/R^2=16t^2/R^2$.

Removing a bonding electron from the bonding pair leaves one bonding electron, at energy $-t=E_1$. The antibonding pair contributes nothing to this process. So the lowest removal transition has weight $Z$.

Adding an antibonding electron to the bonding pair gives a state with hopping energy $-t-t+t=-t$ and repulsion $U$. It is an eigenstate, because the other three-electron state of the same spin has opposite parity under exchange of the sites. Its energy is $U-t=E_3$, and its weight is again $Z$. Both edges of the gap are therefore real transitions with substantial weight.

**What your other two numbers mean**

The 0.24 eV step from singlet to triplet is the spin gap. It turns the spins without moving any net charge.

The 4.24 eV excitation needs some care, because the top level also happens to lie at 4.24 eV, which is 4.47 eV above the ground state. Light polarized along the dimer couples through the dipole operator $D=(n_1-n_2)/2$, in units of charge times distance. It gives zero on $|s\rangle$, where each site has one electron, and turns $|i_+\rangle$ into $|i_-\rangle$. The level reached lies at $U=4$ eV, so the absorbed energy is $U-E_2=4.24$ eV. The level at 4.24 eV itself is not reached.

This optical energy exceeds $\Delta$ by

$$(U-E_2)-(U-2t-2E_2)=2t+E_2=0.76\ \text{eV}.$$

In the separated process, the extra electron and the hole sit on different dimers and each gains $t$. When both are on the same dimer, in $|i_-\rangle$, there is no hopping energy to gain. That accounts for $2t$. The negative term $E_2$ reduces the excess, because the separated process gives up the ground-state energy of two neutral dimers and the optical one that of only one.

**Limits, and a minimum**

For $U\to0$ the formula gives $\Delta=2t$, the distance between the full bonding and the empty antibonding orbital. A dimer has a gap even without repulsion, so a gap alone does not prove that correlation is at work.

For $U\gg t$, expand the root:

$$R=U\sqrt{1+\frac{16t^2}{U^2}}\approx U+\frac{8t^2}{U},\qquad \Delta\approx U-2t+\frac{8t^2}{U}.$$

This gives 3.50 eV here, within 1% of the full result.

The terms in $t$ have opposite signs: hopping lowers the charged dimers, which narrows the gap, and also lowers the neutral ones, which widens it. At fixed $U$,

$$\frac{d\Delta}{dt}=\frac{16t}{R}-2=0\quad\Rightarrow\quad R=8t\quad\Rightarrow\quad 48t^2=U^2,$$

so $t=U/\sqrt{48}=0.577$ eV, and

$$\Delta_{\min}=8t-2t=6t=\frac{\sqrt3}{2}U=3.464\ \text{eV}.$$

The second derivative, $16U^2/R^3$, is positive for all $t$, so this is the smallest gap for $U=4$ eV. Your $t=0.5$ eV lies close to the minimum, and the gap there hardly depends on $t$. In an isolated dimer at fixed $U$, changing the hopping cannot close the gap. The repulsion matters far more: at $t=0.5$ eV, $U=3$ eV gives 2.61 eV and $U=5$ eV gives 4.39 eV.

**How far this is from a real switching oxide**

A real switching oxide that resembles this model is vanadium dioxide, VO$_2$. In its low-temperature insulating phase the vanadium ions, with one d electron each, form pairs. Your $t$ and $U$ are plausible rough values for such a pair, but the measured gap is only roughly 0.6 eV. The isolated dimer does not reproduce it. To see which assumptions matter, I changed them one at a time, keeping $t=0.5$ eV and $U=4$ eV, with round values for the new parameters.

*A second orbital.* This is the largest change I found. A vanadium ion has other d orbitals close in energy. I added one per site, 0.3 eV higher and without hopping, with Hund coupling $J=0.7$ eV. Two electrons in the same orbital still repel with $U$. In different orbitals they repel with $U-2J$ for opposite spins and $U-3J=1.9$ eV for parallel spins. Exchange of opposite spins between the orbitals, and transfer of a pair from one orbital to the other, both have strength $J$. Numerical diagonalization of all the states with one, two and three electrons gives a gap of 1.94 eV. The added electron now goes into the upper orbital, so the value follows the assumed parameters: it is 2.25 eV for a splitting of 0.6 eV and 2.65 eV for 1.0 eV, and 1.81 eV if the upper orbital is given a hopping of 0.2 eV at the 0.3 eV splitting. With $J=0$ the gap is 3.47 eV, as before. So, at this splitting, the extra orbital alone does not lower the gap; the reduced repulsion and the exchange that come with $J$ do. With a splitting below about 0.24 eV, the gap would fall somewhat even at $J=0$, because the third electron would then go into the upper orbital.

*Hopping between dimers.* With 0.2 eV between neighbouring dimers, numerical diagonalization gives 3.27 eV for a chain of two and 3.19 eV for a chain of three. The added charges can now spread out. The value still falls by 0.08 eV from two dimers to three, so these short chains do not give the long-chain limit.

*Repulsion between neighbours.* A term $Vn_1n_2$ adds $V$ to the covalent two-electron states and $2V$ to the three-electron states, and nothing to $|i_\pm\rangle$ or to one electron. Repeating the steps above gives

$$\Delta=V-2t+\sqrt{(U-V)^2+16t^2}.$$

For $V=0.5$ eV this is 3.53 eV, a small increase. The optical energy $U-E_2$ moves the other way, because $|i_-\rangle$ stays at $U$ while $E_2$ rises. It is 3.77 eV at $V=0.5$ eV, and at $V=1$ eV it is 3.30 eV, below the gap of 3.61 eV. An optical energy above $\Delta$ is therefore a property of the dimer with little or no neighbour repulsion, not a general rule.

*Electric field.* A field of 1 MV/cm along a pair 0.26 nm long makes a potential energy difference $\delta=0.026$ eV between the sites. Each charged dimer then has the lowest hopping energy $-\sqrt{t^2+\delta^2/4}\approx-t-\delta^2/8t$, so the gap falls by about $\delta^2/4t=0.34$ meV. The neutral dimer is also slightly polarized, which offsets a little of this; full diagonalization gives a fall of 0.32 meV. In the two-orbital dimer above, the added electron sits in the orbital that does not hop and can settle on the lower site, so the fall grows nearly in proportion to the field and is about 11 meV at 1 MV/cm. This relies on the upper orbital having no hopping: a hopping well above $\delta$ would keep the added electron spread over both sites, so the fall would be smaller and would grow roughly as the square of the field. Both shifts are small compared with the gaps, so within these models direct action of such a field on the levels of one dimer does not explain switching.

*Temperature.* VO$_2$ becomes metallic near 340 K, where $k_BT=0.029$ eV. Among the two-electron states, the triplet then has a share of about $3e^{-0.236/0.0293}\approx10^{-3}$. Charged dimers are far rarer. At $\mu=U/2$ they cost $\Delta/2=1.74$ eV each, which is 59 times $k_BT$. Heating the electrons of rigid, isolated dimers to this temperature therefore creates practically no charged dimers. This rests on the large gap of the model: for the measured 0.6 eV, half the gap is only about 10 times $k_BT$, and the same estimate gives a share of order $10^{-4}$.

These changes should not simply be added up, since they influence each other. The model also leaves out the oxygen orbitals, the full band structure and any movement of the atoms. The last omission is serious for switching, because in VO$_2$ the pairing of the vanadium ions itself changes at the transition, and current in a device can heat the material through it.

So for your exercise the answer is $\Delta=3.47$ eV, as a property of the isolated one-orbital dimer. For a solid it is a starting point for asking what the surroundings and the other orbitals do, not a prediction of the gap.
